# Hafnium Silicate Permittivity from Additive Polarizabilities, Molar Volume and Linear Interpolation: a numerical check

```python
# Result under test: for (HfO2)_x(SiO2)_(1-x) with additive polarizabilities,
# Clausius-Mossotti gives eps = (1+2y)/(1-y), y = 4 pi a/(3 V).
# With additive volumes this is a mean of the end permittivities weighted by
# mole fraction times w_i = 3 V_i/(eps_i+2); its position relative to the
# mole-fraction line depends on the w_i, and for a general V on the density.
# a: polarizability volume (A^3), V: volume per mixed-oxide formula unit (A^3),
# x: Hf/(Hf+Si), S: SiO2, H: HfO2.
from itertools import product
import numpy as np
from scipy import constants
from scipy.linalg import solve
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

PI = np.pi


def permittivity(a, volume):
    y = 4 * PI * a / (3 * volume)
    return (1 + 2 * y) / (1 - y)


def polarizability(eps, volume):
    return 3 * volume / (4 * PI) * (eps - 1) / (eps + 2)


def mix(x, s, h):
    return (1 - x) * s + x * h


def volume_per_unit(mass, density):
    # g/mol and g/cm3 to A^3
    return mass / density / constants.N_A * 1e24


def dipole_table(m):
    """Ewald field tensors in a unit cube, zero macroscopic field."""
    kappa = 3.5
    r = np.array(list(product(range(m), repeat=3))) / m
    r = r - np.round(r)
    table = np.zeros((m**3, 3, 3))
    for image in product((-1, 0, 1), repeat=3):
        d = r + np.array(image)
        s = np.linalg.norm(d, axis=1)
        away = s > 1e-9
        s = np.where(away, s, 1.0)
        g = 2 * kappa / np.sqrt(PI) * np.exp(-(kappa * s)**2) / s**2
        b = erfc(kappa * s) / s**3 + g
        c = 3 * erfc(kappa * s) / s**5 + g * (2 * kappa**2 + 3 / s**2)
        term = c[:, None, None] * d[:, :, None] * d[:, None, :]
        term = term - b[:, None, None] * np.eye(3)
        table += np.where(away[:, None, None], term, 0.0)
    k = np.array([q for q in product(range(-6, 7), repeat=3) if any(q)])
    k = 2 * PI * k
    k2 = np.sum(k**2, axis=1)
    weight = 4 * PI * np.exp(-k2 / (4 * kappa**2)) / k2
    kk = (k[:, :, None] * k[:, None, :] * weight[:, None, None]).reshape(-1, 9)
    table -= (np.cos(r @ k.T) @ kk).reshape(-1, 3, 3)
    table[0] += 4 * kappa**3 / (3 * np.sqrt(PI)) * np.eye(3)
    return table


def crystal_permittivity(table, m, sites, a_over_site_volume):
    """Solve all coupled dipoles; a stable crystal has a positive matrix."""
    n = len(sites)
    index = ((sites[:, None] - sites[None]) % m) @ np.array([m * m, m, 1])
    coupling = table[index].transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    matrix = np.diag(np.repeat(n / a_over_site_volume, 3)) - coupling
    field = np.tile(np.eye(3), (n, 1))
    dipoles = solve(matrix, field, assume_a="pos")
    return 1 + 4 * PI * np.trace(field.T @ dipoles) / 3


def fcc_sites(m):
    return np.array([q for q in product(range(m), repeat=3)
                     if sum(q) % 2 == 0])


def coated_sphere(core, shell, core_fraction):
    """Permittivity of a host that the coated sphere leaves undisturbed."""
    q = core_fraction  # cube of core radius over outer radius
    # unknowns: core field, shell uniform field, shell dipole, host eps
    lhs = np.array([[1, -1, 1 / q, 0],
                    [core, -shell, -2 * shell / q, 0],
                    [0, 1, -1, 0],
                    [0, -shell, -2 * shell, 1]], dtype=float)
    return np.linalg.solve(lhs, np.array([0, 0, 1, 0.0]))[3]


def shifted_harmonic(phi, eps_s, eps_h, c):
    return 1 / mix(phi, 1 / (eps_s + 2 * c), 1 / (eps_h + 2 * c)) - 2 * c


# Inputs: standard atomic weights and rough typical oxide values
mass_s = 28.085 + 2 * 15.999
mass_h = 178.49 + 2 * 15.999
rho_s, rho_h = 2.2, 9.7
eps_s, eps_h = 3.9, 20.0
x = 0.5
vol_s = volume_per_unit(mass_s, rho_s)
vol_h = volume_per_unit(mass_h, rho_h)
a_s, a_h = polarizability(eps_s, vol_s), polarizability(eps_h, vol_h)
a_mix, vol_mix = mix(x, a_s, a_h), mix(x, vol_s, vol_h)
mass_mix = mix(x, mass_s, mass_h)
eps_add = permittivity(a_mix, vol_mix)
eps_lin = mix(x, eps_s, eps_h)

# Clausius-Mossotti against explicit dipoles on an fcc crystal
fcc_eps = crystal_permittivity(dipole_table(4), 4, fcc_sites(4),
                               np.full(32, a_h / vol_h))
assert abs(fcc_eps - eps_h) < 1e-5

# Additivity against an ordered crystal with two kinds of dipole
cube = np.array(list(product(range(2), repeat=3)))
ordered = np.where(cube.sum(axis=1) % 2 == 0, a_s, a_h) / vol_mix
ordered_eps = crystal_permittivity(dipole_table(2), 2, cube, ordered)
assert abs(ordered_eps - eps_add) < 1e-5

# Random placement: local-field disorder omitted by the formula
rng = np.random.default_rng(7)
table8, sites8 = dipole_table(8), fcc_sites(8)
half = len(sites8) // 2
random_eps = []
for _ in range(4):
    species = rng.permutation(np.repeat([a_s, a_h], half))
    random_eps.append(crystal_permittivity(table8, 8, sites8,
                                           species / vol_mix))
random_eps = np.array(random_eps)
assert np.all(random_eps > eps_add)

# Gap formula and its sign on random oxide pairs, both signs occurring
signs = set()
for _ in range(200):
    e1 = rng.uniform(2, 10)
    e2 = e1 + rng.uniform(1, 20)
    v1, v2 = rng.uniform(20, 100, 2)
    z = rng.uniform(0.05, 0.95)
    direct = permittivity(mix(z, polarizability(e1, v1),
                              polarizability(e2, v2)), mix(z, v1, v2))
    w1, w2 = 3 * v1 / (e1 + 2), 3 * v2 / (e2 + 2)
    gap = -z * (1 - z) * (w1 - w2) * (e2 - e1) / mix(z, w1, w2)
    assert abs(direct - mix(z, e1, e2) - gap) < 1e-9
    assert (direct < mix(z, e1, e2)) == (w2 < w1)
    signs.add(bool(w2 < w1))
assert signs == {True, False}

# Largest gap: numerical search against the closed form
w_s, w_h = 3 * vol_s / (eps_s + 2), 3 * vol_h / (eps_h + 2)
root = np.sqrt(w_h / w_s)
x_star = 1 / (1 + root)
gap_star = -(eps_h - eps_s) * (1 - root) / (1 + root)
search = minimize_scalar(
    lambda z: permittivity(mix(z, a_s, a_h), mix(z, vol_s, vol_h))
    - mix(z, eps_s, eps_h), bounds=(0, 1), method="bounded",
    options={"xatol": 1e-9})
assert abs(search.x - x_star) < 1e-5 and abs(search.fun - gap_star) < 1e-8

# Logarithmic sensitivity by central differences
slope = -(eps_add - 1) * (eps_add + 2) / 3
h = 1e-5
slope_v = (permittivity(a_mix, vol_mix * np.exp(h))
           - permittivity(a_mix, vol_mix * np.exp(-h))) / (2 * h)
slope_a = (permittivity(a_mix * np.exp(h), vol_mix)
           - permittivity(a_mix * np.exp(-h), vol_mix)) / (2 * h)
assert abs(slope_v - slope) < 1e-5 and abs(slope_a + slope) < 1e-5

# Volume at which Clausius-Mossotti meets the line
vol_cross = 4 * PI * a_mix / 3 * (eps_lin + 2) / (eps_lin - 1)
vol_root = brentq(lambda v: permittivity(a_mix, v) - eps_lin,
                  4 * PI * a_mix / 3 * 1.01, 2 * vol_mix)
assert abs(vol_root - vol_cross) < 1e-8
rho_add = mass_mix / vol_mix / constants.N_A * 1e24
rho_cross = mass_mix / vol_cross / constants.N_A * 1e24
rho_film, rho_crystal = 6.0, 7.0
vol_film = volume_per_unit(mass_mix, rho_film)
vol_crystal = volume_per_unit(mass_mix, rho_crystal)
eps_film = permittivity(a_mix, vol_film)
eps_crystal = permittivity(a_mix, vol_crystal)
assert eps_add < eps_film < eps_lin < eps_crystal

# Two-phase bounds against the coated-sphere boundary problem
phi = x * vol_h / (2 * vol_mix * 0.5)
low = shifted_harmonic(phi, eps_s, eps_h, eps_s)
high = shifted_harmonic(phi, eps_s, eps_h, eps_h)
parallel = mix(phi, eps_s, eps_h)
assert abs(low - coated_sphere(eps_h, eps_s, phi)) < 1e-9
assert abs(high - coated_sphere(eps_s, eps_h, 1 - phi)) < 1e-9
assert abs(shifted_harmonic(phi, eps_s, eps_h, 1) - eps_add) < 1e-9
assert eps_add < low < high < parallel < eps_lin

# Changes in polarizability, HfO2 permittivity and thermal expansion
a_up = 1.05 * a_mix
eps_h_alt = 25.0
eps_alt = permittivity(mix(x, a_s, polarizability(eps_h_alt, vol_h)), vol_mix)
expansion, warming = 5e-6, 100.0
thermal = permittivity(a_mix, vol_film * (1 + expansion * warming)**3) - eps_film

# Gate stack
t_film, t_inter, volts, breakdown = 4.0, 0.5, 1.0, 10.0


def stack(eps):
    eot = t_inter + t_film * eps_s / eps
    capacitance = constants.epsilon_0 * eps_s / (eot * 1e-9) * 100
    return eot, capacitance, volts / eot * 10


# Interlayer field from voltage division with continuous displacement
fields = np.linalg.solve([[t_inter, t_film], [eps_s, -eps_film]], [volts, 0])
assert abs(10 * fields[0] - stack(eps_film)[2]) < 1e-9
assert max(stack(e)[2] for e in (eps_add, eps_film, eps_crystal)) < breakdown

print(f"Inputs: eps SiO2 {eps_s}, HfO2 {eps_h}; x = {x}")
print(f"Densities SiO2, HfO2: {rho_s}, {rho_h} g/cm3")
print(f"Molar masses SiO2, HfO2, mix: {mass_s:.3f}, {mass_h:.3f}, "
      f"{mass_mix:.3f} g/mol")
print(f"Volumes SiO2, HfO2, additive mix: {vol_s:.2f}, {vol_h:.2f}, "
      f"{vol_mix:.2f} A^3")
print(f"Polarizabilities SiO2, HfO2, mix: {a_s:.3f}, {a_h:.3f}, "
      f"{a_mix:.3f} A^3")
print(f"HfO2 volume fraction (additive volumes): {phi:.4f}")
print(f"Weights w SiO2, HfO2: {w_s:.2f}, {w_h:.2f} A^3")
for name, vol, rho in (("additive volume", vol_mix, rho_add),
                       ("chosen film density", vol_film, rho_film),
                       ("rough crystal density", vol_crystal, rho_crystal)):
    print(f"{name}: rho {rho:.2f} g/cm3, V {vol:.2f} A^3, "
          f"y {4 * PI * a_mix / (3 * vol):.4f}, "
          f"eps {permittivity(a_mix, vol):.2f}")
print(f"Linear interpolation in x: eps {eps_lin:.2f}")
print(f"Additive-volume minus linear at x = {x}: {eps_add - eps_lin:.2f}")
for z in (0.25, 0.75):
    e = permittivity(mix(z, a_s, a_h), mix(z, vol_s, vol_h))
    print(f"x = {z}: additive-volume eps {e:.2f}, "
          f"linear {mix(z, eps_s, eps_h):.2f}")
print(f"Largest gap: {gap_star:.2f} at x = {x_star:.3f}")
print(f"Crossing: V {vol_cross:.2f} A^3, rho {rho_cross:.2f} g/cm3, "
      f"volume change from additive {100 * (vol_cross / vol_mix - 1):.1f} %")
print(f"d eps/d ln V at additive volume: {slope:.2f}")
print(f"Dipole crystals: fcc HfO2 {fcc_eps:.5f}, "
      f"ordered mix {ordered_eps:.5f}, formula mix {eps_add:.5f}")
print(f"Random dipole crystals: mean eps {random_eps.mean():.2f}, "
      f"range {random_eps.min():.2f} to {random_eps.max():.2f}")
print(f"Disorder shift (fcc, additive volume): {random_eps.mean() - eps_add:+.2f}")
print(f"Isotropic two-phase bounds: eps {low:.2f} to {high:.2f}")
print(f"Parallel-layer bound: eps {parallel:.2f}")
for name, vol in (("additive", vol_mix), ("film", vol_film),
                  ("crystal", vol_crystal)):
    print(f"Polarizability +5 %, {name} volume: "
          f"eps {permittivity(a_up, vol):.2f}")
print(f"HfO2 eps {eps_h_alt}: additive-volume eps {eps_alt:.2f}, "
      f"linear {mix(x, eps_s, eps_h_alt):.2f}")
print(f"Expansion {expansion:.0e} 1/K over {warming:.0f} K, film: "
      f"eps change {thermal:.3f}")
print(f"Stack: film {t_film} nm, SiO2 interlayer {t_inter} nm, {volts} V")
for name, e in (("additive", eps_add), ("film", eps_film),
                ("linear", eps_lin), ("crystal", eps_crystal)):
    eot, cap, field = stack(e)
    print(f"{name}: EOT {eot:.2f} nm, C {cap:.2f} uF/cm2, "
          f"interlayer field {field:.2f} MV/cm")
print(f"Rough SiO2 breakdown scale: {breakdown:.0f} MV/cm")
print("all tests passed")
```

Printed output:

```
Inputs: eps SiO2 3.9, HfO2 20.0; x = 0.5
Densities SiO2, HfO2: 2.2, 9.7 g/cm3
Molar masses SiO2, HfO2, mix: 60.083, 210.488, 135.286 g/mol
Volumes SiO2, HfO2, additive mix: 45.35, 36.03, 40.69 A^3
Polarizabilities SiO2, HfO2, mix: 5.322, 7.429, 6.375 A^3
HfO2 volume fraction (additive volumes): 0.4428
Weights w SiO2, HfO2: 23.06, 4.91 A^3
additive volume: rho 5.52 g/cm3, V 40.69 A^3, y 0.6563, eps 6.73
chosen film density: rho 6.00 g/cm3, V 37.44 A^3, y 0.7133, eps 8.46
rough crystal density: rho 7.00 g/cm3, V 32.09 A^3, y 0.8321, eps 15.87
Linear interpolation in x: eps 11.95
Additive-volume minus linear at x = 0.5: -5.22
x = 0.25: additive-volume eps 4.97, linear 7.92
x = 0.75: additive-volume eps 10.18, linear 15.97
Largest gap: -5.93 at x = 0.684
Crossing: V 34.02 A^3, rho 6.60 g/cm3, volume change from additive -16.4 %
d eps/d ln V at additive volume: -16.66
Dipole crystals: fcc HfO2 20.00000, ordered mix 6.72807, formula mix 6.72807
Random dipole crystals: mean eps 6.91, range 6.90 to 6.91
Disorder shift (fcc, additive volume): +0.18
Isotropic two-phase bounds: eps 7.93 to 9.82
Parallel-layer bound: eps 11.03
Polarizability +5 %, additive volume: eps 7.65
Polarizability +5 %, film volume: eps 9.95
Polarizability +5 %, crystal volume: eps 21.76
HfO2 eps 25.0: additive-volume eps 7.02, linear 14.45
Expansion 5e-06 1/K over 100 K, film: eps change -0.039
Stack: film 4.0 nm, SiO2 interlayer 0.5 nm, 1.0 V
additive: EOT 2.82 nm, C 1.23 uF/cm2, interlayer field 3.55 MV/cm
film: EOT 2.34 nm, C 1.47 uF/cm2, interlayer field 4.27 MV/cm
linear: EOT 1.81 nm, C 1.91 uF/cm2, interlayer field 5.54 MV/cm
crystal: EOT 1.48 nm, C 2.33 uF/cm2, interlayer field 6.74 MV/cm
Rough SiO2 breakdown scale: 10 MV/cm
all tests passed
```
